How well ten amorphous-cell gaps determine the disorder broadening

**Question**

Amorphous HfO₂ is to be modelled by small periodic cells, each quenched from its own melt. The gap E of a cell varies from cell to cell, and its standard deviation σ is called the disorder broadening. Assume that the n gaps E₁, ..., Eₙ of one recipe are independent draws from a Gaussian with unknown mean μ and unknown σ. Cell size and electronic-structure method are held fixed. The broadening is estimated by s, where

s² = Σᵢ (Eᵢ − Ē)²/(n − 1),  Ē = Σᵢ Eᵢ/n.

Two recipes, A and B, have given these gaps in eV:

A: 5.43 5.49 5.48 5.64 5.56 5.62 5.73 5.73 5.67 5.53

B: 5.46 5.45 5.54 5.59 5.42 5.40 5.66 5.27 5.57 5.68

The data are synthetic. They were drawn by a random-number generator from Gaussians with μ = 5.6 eV and with σ_A = 0.15 eV, σ_B = 0.18 eV, then rounded to 0.01 eV. The analyst does not know these inputs, but we can use them to judge the conclusions.

**(a) Show that Σ(Eᵢ − Ē)² is a sum of n − 1 independent squared Gaussian variables, each of variance σ².**

*Answer.* For k = 1, ..., n − 1 define

yₖ = (E₁ + ... + Eₖ − k Eₖ₊₁)/√(k(k + 1)).

The squared coefficients of yₖ add to (k + k²)/(k(k + 1)) = 1. For j < k, the coefficients of yⱼ occupy the first j + 1 ≤ k places, where those of yₖ are all equal. Since the coefficients of yⱼ sum to zero, the two rows are orthogonal. For the same reason each row is orthogonal to the uniform row that defines y₀ = Σᵢ Eᵢ/√n = √n Ē.

The n variables y₀, ..., yₙ₋₁ are therefore a rotation of the data, possibly with a reflection, and sums of squares are preserved:

Σᵢ Eᵢ² = n Ē² + Σₖ yₖ², with k from 1 to n − 1.

Because Σ(Eᵢ − Ē)² = ΣEᵢ² − n Ē², it follows that

(n − 1)s² = Σₖ yₖ².

The joint density of the gaps depends on them through Σ(Eᵢ − μ)², which the rotation also preserves. The yₖ are thus independent Gaussians of variance σ², and for k ≥ 1 their means vanish because their coefficients sum to zero. One of the n degrees of freedom has gone into the mean.

**(b) Find the relative standard error of s to first order, and evaluate it for n = 10.**

*Answer.* Write yₖ = σzₖ, with zₖ a standard normal variable of density φ(z). Since zφ = −dφ/dz, integration by parts gives

⟨z⁴⟩ = ∫ z³ (zφ) dz = 3 ∫ z² φ dz = 3,

so Var(z²) = 3 − 1² = 2. The variances of n − 1 independent terms add:

⟨s²⟩ = σ²,  Var(s²) = σ⁴ · 2(n − 1)/(n − 1)² = 2σ⁴/(n − 1).

Now put s² = σ²(1 + u), where ⟨u⟩ = 0 and ⟨u²⟩ = 2/(n − 1). To first order s = σ√(1 + u) ≈ σ(1 + u/2), so the relative error is halved on going from s² to s:

δs/σ ≈ ½ √(2/(n − 1)) = 1/√(2(n − 1)).

For n = 10 the relative error of s² is √(2/9) = 0.471, and that of s is 0.236, or about 24 percent. With σ_A = 0.15 eV this is 0.035 eV.

The mean gap has standard error σ_A/√10 = 0.047 eV, which is below one percent of 5.6 eV. In eV the mean is the less certain of the two, but relative to its own size it is known far better than the broadening. A small percentage error of the mean gap therefore does not imply a small percentage error of the broadening.

**(c) The fluctuation u is not small for n = 10. Find the scatter of s without expanding the square root.**

*Answer.* Let R² = Σₖ zₖ², so that s = σR/√(n − 1). In n − 1 dimensions a spherical shell has volume proportional to Rⁿ⁻² dR, and the density of R is proportional to Rⁿ⁻² exp(−R²/2). The substitution t = R²/2 gives

∫₀^∞ Rᵐ exp(−R²/2) dR = 2^((m−1)/2) Γ((m + 1)/2).

The ratio of the integrals with m = n − 1 and m = n − 2 is ⟨R⟩ = √2 Γ(n/2)/Γ((n − 1)/2). Hence

c ≡ ⟨s⟩/σ = √(2/(n − 1)) Γ(n/2)/Γ((n − 1)/2).

Since ⟨s²⟩ = σ², the variance is

Var(s) = σ²(1 − c²).

For n = 10, Γ(5) = 24 and Γ(9/2) = 105√π/16, which give c = 0.973. The standard deviation of s is 0.232 of the true σ, or 0.239 of the mean of s. The first-order value 0.236 lies between them, so "about 24 percent" survives the exact calculation.

Two limits show where the expansion can be trusted. For large n, the next term of √(1 + u), −u²/8, gives c ≈ 1 − 1/(4(n − 1)). Then 1 − c² ≈ 1/(2(n − 1)), in agreement with (b). For n = 2, c = √(2/π), and the scatter √(1 − 2/π) σ is clearly smaller than the first-order σ/√2.

**(d) Calculate s for both recipes and give 95 percent intervals for σ.**

*Answer.* The sums of squared deviations are 0.10116 eV² for A and 0.14584 eV² for B. Therefore

s_A = √(0.10116/9) = 0.106 eV,  s_B = √(0.14584/9) = 0.127 eV.

By (a), 9s²/σ² follows the chi-square distribution with nine degrees of freedom. If q₁ and q₂ are its lower and upper 2.5 percent points, then q₁ < 9s²/σ² < q₂ with probability 0.95. Solving for σ gives

s√(9/q₂) < σ < s√(9/q₁).

Numerical values of the quantiles give the factors 0.688 and 1.826. The intervals are 0.073 to 0.194 eV for A and 0.088 to 0.232 eV for B. They reach further above s than below it, which a symmetric "± 24 percent" conceals.

Both intervals contain the true value, although both estimates are about 29 percent too low. Taken singly, each shortfall is an ordinary fluctuation, of about 1.2 first-order standard errors. That two independent estimates both fall so low is a rarer accident.

**(e) Do the data show that B is more disordered than A? What ratio of broadenings can ten cells per recipe resolve?**

*Answer.* From (b), ln s ≈ ln σ + u/2, with variance 1/(2(n − 1)). The variances of two independent ensembles add, so

δ[ln(s_B/s_A)] ≈ 1/√(n − 1) = 0.333 for n = 10.

Direct sampling of 200,000 pairs of ensembles gives 0.353, so the first-order estimate is slightly optimistic here.

For a decision, use the ratio F = (s_B²/σ_B²)/(s_A²/σ_A²), whose distribution depends on n alone. If the true broadenings are equal, F = s_B²/s_A². Its upper 2.5 percent point for n = 10 is 4.026, and the lower one is the reciprocal, because exchanging A and B inverts F. At the two-sided 5 percent level, the observed ratio s_B/s_A must therefore exceed √4.026 = 2.01 or fall below 1/2.01.

The observed ratio is 1.20. Equal broadenings would give a ratio above 1.20 or below 1/1.20 with probability 0.60. The data do not establish a difference.

The observed ratio happens to agree with the true ratio r = σ_B/σ_A = 1.2, but this agreement is luck. Since s_B²/s_A² = r²F, the recipes appear in the wrong order when F < 1/r², which has probability 0.30. The chance of a significant result, called the power, is

P(F > F_c/r²) + P(F < 1/(F_c r²)),  F_c = 4.026.

It is 0.08 for r = 1.2, 0.20 for r = 1.5, 0.50 for r = 2 and 0.88 for r = 3. Ten cells can thus reveal a threefold difference, but they are poorly suited to modest ones.

**(f) How many cells are needed?**

*Answer.* For a relative error ε of a single broadening, set ε = 1/√(2(n − 1)):

n = 1 + 1/(2ε²).

To first order, this gives 51 cells for 10 percent and 201 for 5 percent.

For a comparison, treat ln(s_B/s_A) as Gaussian with mean ln r > 0 and standard deviation 1/√(n − 1). Significance requires it to exceed 1.960/√(n − 1). For this to happen with probability 0.80, the mean must lie a further 0.842 standard deviations above the threshold. The opposite tail is negligible here. Thus

ln r = (1.960 + 0.842)/√(n − 1),

n ≈ 1 + 7.85/(ln r)².

For r = 1.2 this is about 237 cells per recipe. A search with the F distribution itself gives 239, and it gives 50 for r = 1.5 and 19 for r = 2. The cost grows as 1/(ln r)² when the recipes become similar. These sizes hold for independent Gaussian gaps, equal ensembles, a two-sided 5 percent level and 80 percent power.

**(g) Examine the effect of non-Gaussian gaps, shared melts and added noise.**

*Answer.* Let xᵢ = Eᵢ − μ and ⟨x⁴⟩ = (3 + κ)σ⁴, where κ is the excess kurtosis. Expanding the square of the mean gives

(n − 1)s² = (1 − 1/n) Σᵢ xᵢ² − (2/n) Σ_{i<j} xᵢxⱼ.

The two sums are uncorrelated, since every cross term contains a factor ⟨xⱼ⟩ = 0. Their contributions to the variance are (n − 1)²(2 + κ)σ⁴/n and 2(n − 1)σ⁴/n. Division by (n − 1)² yields

Var(s²) = σ⁴[(2 + κ)/n + 2/(n(n − 1))] = σ⁴[2/(n − 1) + κ/n].

A crude model, with the atom counts of a 96-atom HfO₂ cell but no coupling between sites, illustrates the size of κ. Its gap is the lowest of 32 Hf-centred levels minus the highest of 64 O-centred levels, all independent Gaussians of equal width about their band centres. Numerical integration over the distributions of these extreme levels gives κ = 0.31. The first-order error of s rises to ½√(2/9 + 0.031) = 0.252. This κ belongs to the model, not to HfO₂: counting five d levels per Hf and three p levels per O gives 0.43, and widths that differ by a factor of three give about 0.5. In the model with 32 and 64 levels, doubling the cell reduces σ by 8 percent. That figure holds for uncoupled levels only. If hopping spreads the band-edge states over the whole cell, the edge shift averages over all N sites, κ tends to zero and σ falls as 1/√N, by about 29 percent on doubling. In either case recipes should be compared at equal cell size.

Suppose next that the ten cells are five pairs, each pair taken from one melt with correlation ρ = 0.5. Within a pair, (x₁ + x₂)/√2 has variance 1.5σ² and (x₁ − x₂)/√2 has variance 0.5σ². Subtracting the mean removes one of the five sum variables. The scatter 9s² then has mean (4·1.5 + 5·0.5)σ² = 8.5σ² and variance 2(4·1.5² + 5·0.5²)σ⁴ = 20.5σ⁴. The relative error of s is about ½√20.5/8.5 = 0.266, and ⟨s²⟩ is 0.944σ², which is biased low.

Independent noise adds its variance to σ². A chosen thermal jitter of 0.05 eV turns 0.150 eV into √(0.15² + 0.05²) = 0.158 eV, and numerical noise of 0.02 eV turns it into 0.151 eV.

The model mean of 5.6 eV and the broadenings are chosen inputs, not established values for amorphous HfO₂. A real film at its temperature of use violates the assumption of static cells. The size of the effect depends on the jitter: the chosen 0.05 eV raises the broadening of A by about 5 percent, while 0.10 eV would raise it by about 20 percent. A film also contains far more atoms than one cell, so σ here describes cells of a given size and is not a prediction of the gap spread between devices. Defect levels in the gap could make the distribution strongly non-Gaussian, and the estimate of κ above does not cover them.
